**Transition voltage of a vacuum tunnel gap**

The program examines the minimum of \(\ln(I/V^2)\) against \(1/V\) for barrier height \(\phi\), gap \(d\) and free electron mass \(m\). The leading law is \(eV_t=x_0(\hbar/d)\sqrt{2\phi/m}\), where \(x_0\coth x_0=2\). It asserts that the Simmons formula has a single minimum below \(eV=\phi\) in the example, close to this law, and that the first correction within this formula has the derived coefficient. It also compares the Simmons energy integral with its closed form, and the scattering code with the analytic rectangular barrier. Exact scattering through the sloping barrier then tests the position of the minimum and its scaling with \(\phi\) and \(d\). For \(\phi=5\) eV and \(d=1\) nm the law gives 1.672 V, the Simmons formula 1.665 V and exact scattering 1.660 V, all about one third of \(\phi/e\). The output also sizes the image force, temperature, unequal work functions and tip curvature; tip curvature shifts \(V_t\) by about 4% in the Simmons formula. The image-force shift of 1.7% holds only for an image energy cut off at the band bottom. Other cutoffs give a \(V_t\) between 1.43 and 1.73 V, and image planes 0.05 nm behind the surfaces give 1.49 V, so this shift can exceed that from tip curvature.

## Verification by program

```python
"""
Result under test: the minimum of ln(I/V^2) against 1/V for a vacuum tunnel
gap is not at eV = phi. In the Simmons model it lies, to leading order, at
    e*Vt = x0*(hbar/d)*sqrt(2*phi/m),   x0*coth(x0) = 2.
phi: barrier above the Fermi level (eV); d: gap (nm); V: bias (V);
m: free electron mass; A = 2*d*sqrt(2m)/hbar, in eV^(-1/2);
w: energy depth below the Fermi level of the source electrode (eV).
Independent road: exact scattering through the tilted barrier, integrated
over the occupied states of free-electron electrodes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma

q, m, hbar = const.e, const.m_e, const.hbar
C = 2 * m * q * 1e-18 / hbar**2              # 2m/hbar^2 in 1/(eV nm^2)
SUPPLY = q**3 * m / (2 * np.pi**2 * hbar**3) * 1e-6   # pA/nm^2 per eV^2
IMAGE = q / (8 * np.pi * const.epsilon_0) * 1e9      # eV nm
PHI, GAP, FERMI = 5.0, 1.0, 5.5              # rough values for gold
NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def decay(d):
    return 2 * d * np.sqrt(C)


def log_simmons(V, phi, d):
    """Logarithm of the Simmons current density in pA/nm^2."""
    A = decay(d)
    low, high = phi - V / 2, phi + V / 2
    back = high / low * np.exp(-A * (np.sqrt(high) - np.sqrt(low)))
    pref = q**2 / (4 * np.pi**2 * hbar * (d * 1e-9)**2) * 1e-6
    return np.log(pref * low) - A * np.sqrt(low) + np.log1p(-back)


def log_slope(log_current, V, h=1e-4):
    """d ln I / d ln V by a central difference."""
    up, down = log_current(V * np.exp(h)), log_current(V * np.exp(-h))
    return (up - down) / (2 * h)


def transition(log_current, guess):
    """Bias at which I/V^2 is stationary."""
    return brentq(lambda V: log_slope(log_current, V) - 2,
                  0.4 * guess, 1.9 * guess, xtol=1e-10)


def law(phi, d):
    return X0 * np.sqrt(C * phi) * 2 / (C * d)


def image_energy(s, d):
    """Classical image energy between two metal plates, s = z/d."""
    return -IMAGE / d * (-np.euler_gamma
                         - 0.5 * digamma(s) - 0.5 * digamma(1 - s))


def transmission(E, U, V, d):
    """Exact transmission through constant slices U; E from left band bottom."""
    h = d / len(U)
    kL, kR = np.sqrt(C * E), np.sqrt(C * (E + V))
    kappa = np.sqrt(C * (U[:, None] - E[None, :]) + 1e-12 + 0j)
    ch, sh = np.cosh(kappa * h), np.sinh(kappa * h)
    sh_over, sh_times = sh / kappa, sh * kappa
    psi, dpsi = np.ones(len(E), complex), 1j * kR
    for j in range(len(U) - 1, -1, -1):
        psi, dpsi = (ch[j] * psi - sh_over[j] * dpsi,
                     ch[j] * dpsi - sh_times[j] * psi)
    incoming = 0.5 * (psi + dpsi / (1j * kL))
    return kR / (kL * np.abs(incoming)**2)


def energy_grid(edges):
    w = [0.5 * (b - a) * NODES + 0.5 * (a + b)
         for a, b in zip(edges[:-1], edges[1:])]
    g = [0.5 * (b - a) * WEIGHTS for a, b in zip(edges[:-1], edges[1:])]
    return np.concatenate(w), np.concatenate(g)


def log_exact(V, phi_left, phi_right, d, kT=0.0, image=False, slices=200):
    """Logarithm of the current density (pA/nm^2) from exact scattering."""
    s = (np.arange(slices) + 0.5) / slices
    U = FERMI + phi_left + (phi_right - V - phi_left) * s
    if image:
        U = np.maximum(U + image_energy(s, d), -V * s)
    if kT > 0:
        w, g = energy_grid([-0.8, 0.0, V, FERMI])
        supply = kT * (np.logaddexp(0, w / kT)
                       - np.logaddexp(0, (w - V) / kT))
    else:
        w, g = energy_grid([0.0, V, FERMI])
        supply = np.minimum(w, V)
    T = transmission(FERMI - w, U, V, d)
    return np.log(SUPPLY * np.sum(g * supply * T))


def exact_transition(phi_left, phi_right, d, **options):
    guess = law(0.5 * (phi_left + phi_right), d)
    return transition(
        lambda V: log_exact(V, phi_left, phi_right, d, **options), guess)


# Root of x*coth(x) = 2 and the coefficient of the first correction
X0 = brentq(lambda x: x / np.tanh(x) - 2, 0.5, 5, xtol=1e-14)
C1 = (4 - X0**2) / (X0**2 - 2)
A = decay(GAP)
strength = A * np.sqrt(PHI)
vt_law = law(PHI, GAP)


def simmons(V):
    return log_simmons(V, PHI, GAP)


vt_sim = transition(simmons, vt_law)

# Energy integral with mean-barrier transmission against its closed form
mean = PHI - vt_sim / 2
numeric = quad(lambda w: min(w, vt_sim) * np.exp(-A * np.sqrt(mean + w)),
               0, 30, points=[vt_sim, 2 * vt_sim], epsabs=0,
               epsrel=1e-10, limit=300)[0]


def dropped_factor(barrier):
    y = A * np.sqrt(barrier)
    return 1 + 3 / y + 3 / y**2


def closed_term(barrier):
    return (4 * barrier / A**2 * np.exp(-A * np.sqrt(barrier))
            * dropped_factor(barrier))


closed = closed_term(mean) - closed_term(mean + vt_sim)
assert abs(numeric / closed - 1) < 1e-7
integral_over_simmons = SUPPLY * numeric / np.exp(simmons(vt_sim))
# Absolute scale: the remaining difference is the dropped factor, which
# differs slightly between the forward and the small backward term.
assert abs(integral_over_simmons / dropped_factor(mean) - 1) < 0.01

# The stationary point is the only one below phi and is a minimum
grid = np.linspace(0.05, PHI, 2000)
excess = np.array([log_slope(simmons, V) - 2 for V in grid])
assert np.count_nonzero(np.diff(np.sign(excess))) == 1
lowest = grid[np.argmin(simmons(grid) - 2 * np.log(grid))]
assert abs(lowest - vt_sim) < 2 * (grid[1] - grid[0])
assert abs(vt_sim / vt_law - 1) < 0.015

# First correction in the Simmons formula, for a very opaque barrier
d_opaque = 1000 / (2 * np.sqrt(C * PHI))
vt_opaque = transition(lambda V: log_simmons(V, PHI, d_opaque),
                       law(PHI, d_opaque))
c1_numeric = -1000 * (vt_opaque / law(PHI, d_opaque) - 1)
assert abs(c1_numeric - C1) < 0.02

# Smallest gap for which the Simmons minimum lies below eV = phi
d_min = brentq(lambda d: log_slope(
    lambda V: log_simmons(V, PHI, d), PHI) - 2, 0.2, 1.0)
slope_at_phi = log_slope(simmons, PHI)
assert slope_at_phi > 3

# Half the barrier height, nearly the same minimum in the Simmons formula
phi_twin, d_twin = PHI / 2, GAP / np.sqrt(2)
vt_twin = transition(lambda V: log_simmons(V, phi_twin, d_twin),
                     law(phi_twin, d_twin))
assert abs(vt_twin / vt_sim - 1) < 0.05

# Scattering code against the analytic rectangular barrier
E, top = 3.0, 10.5
T_code = transmission(np.array([E]), np.full(50, top), 0.0, 0.5)[0]
T_book = 1 / (1 + top**2 * np.sinh(np.sqrt(C * (top - E)) * 0.5)**2
              / (4 * E * (top - E)))
assert abs(T_code / T_book - 1) < 1e-8

# Exact scattering: position and both scaling exponents
gaps = [1.0, 2.0, 4.0]
vt_exact = [exact_transition(PHI, PHI, d) for d in gaps]
ratios = [v / law(PHI, d) for v, d in zip(vt_exact, gaps)]
for ratio, tolerance in zip(ratios, [0.10, 0.05, 0.03]):
    assert abs(ratio - 1) < tolerance        # finite-opacity corrections
power_d = np.log(vt_exact[2] / vt_exact[0]) / np.log(gaps[2] / gaps[0])
vt_phi4, vt_phi6 = [exact_transition(p, p, 2.0) for p in (4.0, 6.0)]
power_phi = np.log(vt_phi6 / vt_phi4) / np.log(6.0 / 4.0)
assert abs(power_d + 1) < 0.06
assert abs(power_phi - 0.5) < 0.1


# Fowler-Nordheim slope above eV = phi, from a numerical WKB current
def log_wkb(V):
    s = (np.arange(4000) + 0.5) / 4000
    w, g = energy_grid([0.0, 2.0, FERMI])
    height = np.maximum(PHI + w[:, None] - V * s[None, :], 0)
    exponent = A * np.mean(np.sqrt(height), axis=1)
    return np.log(np.sum(g * np.minimum(w, V) * np.exp(-exponent)))


v1, v2 = 7.0, 9.0
fn_slope = ((log_wkb(v2) - 2 * np.log(v2) - log_wkb(v1) + 2 * np.log(v1))
            / (1 / v2 - 1 / v1))
fn_formula = -2 / 3 * A * PHI**1.5
assert abs(fn_slope / fn_formula - 1) < 0.04
phi_from_slope = (-1.5 * fn_slope / A)**(2 / 3)

# Neglected effects for the same junction; the image-force results depend
# on where the image energy is cut off and on the position of the image planes
n = np.arange(1, 20001)
series = -IMAGE * (1 / 0.6 + np.sum(n / (n**2 - 0.3**2) - 1 / n))
assert abs(series / image_energy(0.3, 1.0) - 1) < 1e-6
vt_image = exact_transition(PHI, PHI, GAP, image=True, slices=800)
vt_image_coarse = exact_transition(PHI, PHI, GAP, image=True, slices=400)
assert abs(vt_image / vt_image_coarse - 1) < 0.005
kT = const.k * 300 / q
vt_warm = exact_transition(PHI, PHI, GAP, kT=kT)
vt_high_low = exact_transition(PHI, PHI - 0.5, GAP)
vt_low_high = exact_transition(PHI - 0.5, PHI, GAP)


def log_curved_tip(V):
    """Sum over local gaps of a rounded tip; its radius is a constant factor."""
    extra = 0.75 * (NODES + 1)
    local = np.array([np.exp(log_simmons(V, PHI, GAP + x)) for x in extra])
    return np.log(np.sum(0.75 * WEIGHTS * local))


vt_curved = transition(log_curved_tip, vt_law)
j_sim = np.exp(simmons(vt_sim))
j_exact = np.exp(log_exact(vt_sim, PHI, PHI, GAP))
j_image = np.exp(log_exact(vt_sim, PHI, PHI, GAP, image=True, slices=800))

print(f"Barrier height phi = {PHI:.2f} eV")
print(f"Gap d = {GAP:.2f} nm")
print(f"Fermi energy = {FERMI:.2f} eV")
print(f"Root x0 of x coth x = 2: {X0:.5f}")
print(f"Correction coefficient c1, formula: {C1:.4f}")
print(f"Correction coefficient c1, numerical: {c1_numeric:.4f}")
print(f"A = {A:.3f} eV^(-1/2)")
print(f"Opacity A sqrt(phi) = {strength:.2f}")
print(f"Vt, leading law = {vt_law:.3f} V")
print(f"Vt, Simmons formula = {vt_sim:.3f} V")
print(f"Vt, exact scattering = {vt_exact[0]:.3f} V")
print(f"Ratio e Vt/phi, Simmons = {vt_sim / PHI:.3f}")
print(f"Barrier left at far electrode at Vt = {PHI - vt_sim:.2f} eV")
print(f"Mean field at Vt = {vt_sim / GAP:.2f} V/nm")
print(f"Log-log slope at eV = phi, Simmons = {slope_at_phi:.2f}")
print(f"Smallest gap with e Vt < phi, Simmons = {d_min:.3f} nm")
print(f"Factor dropped by Simmons at Vt = {dropped_factor(mean):.3f}")
print(f"Twin barrier: phi = {phi_twin:.2f} eV, d = {d_twin:.3f} nm")
print(f"Twin barrier: Vt, Simmons = {vt_twin:.3f} V")
for d, v, r in zip(gaps, vt_exact, ratios):
    print(f"Exact, d = {d:.1f} nm: Vt = {v:.3f} V, exact/law = {r:.4f}")
print(f"Exact, d = 2.0 nm, phi = 4 eV: Vt = {vt_phi4:.3f} V")
print(f"Exact, d = 2.0 nm, phi = 6 eV: Vt = {vt_phi6:.3f} V")
print(f"Exact exponent of d (1 to 4 nm) = {power_d:.3f}")
print(f"Exact exponent of phi (4 to 6 eV) = {power_phi:.3f}")
print(f"FN slope, WKB current, {v1:.0f} to {v2:.0f} V = {fn_slope:.2f} V")
print(f"FN slope, formula = {fn_formula:.2f} V")
print(f"Barrier recovered from WKB FN slope = {phi_from_slope:.2f} eV")
print(f"Image energy at mid-gap = {image_energy(0.5, GAP):.3f} eV")
print(f"Vt, exact with image force cut off at band bottom = {vt_image:.3f} V")
print(f"Thermal energy at 300 K = {kT:.4f} eV")
print(f"Vt, exact at 300 K = {vt_warm:.4f} V (0 K: {vt_exact[0]:.4f} V)")
print(f"Vt, source 5.0 eV, drain 4.5 eV = {vt_high_low:.3f} V")
print(f"Vt, source 4.5 eV, drain 5.0 eV = {vt_low_high:.3f} V")
print(f"Vt, rounded tip, Simmons = {vt_curved:.3f} V")
print(f"Current density at Simmons Vt, Simmons = {j_sim:.3e} pA/nm^2")
print(f"Current density there, exact = {j_exact:.3e} pA/nm^2")
print(f"Current density there, same image cutoff = {j_image:.3e} pA/nm^2")
print("ALL CHECKS PASSED")
```

Printed output:

```
Barrier height phi = 5.00 eV
Gap d = 1.00 nm
Fermi energy = 5.50 eV
Root x0 of x coth x = 2: 1.91501
Correction coefficient c1, formula: 0.1996
Correction coefficient c1, numerical: 0.1975
A = 10.246 eV^(-1/2)
Opacity A sqrt(phi) = 22.91
Vt, leading law = 1.672 V
Vt, Simmons formula = 1.665 V
Vt, exact scattering = 1.660 V
Ratio e Vt/phi, Simmons = 0.333
Barrier left at far electrode at Vt = 3.33 eV
Mean field at Vt = 1.67 V/nm
Log-log slope at eV = phi, Simmons = 7.10
Smallest gap with e Vt < phi, Simmons = 0.351 nm
Factor dropped by Simmons at Vt = 1.150
Twin barrier: phi = 2.50 eV, d = 0.707 nm
Twin barrier: Vt, Simmons = 1.686 V
Exact, d = 1.0 nm: Vt = 1.660 V, exact/law = 0.9930
Exact, d = 2.0 nm: Vt = 0.828 V, exact/law = 0.9906
Exact, d = 4.0 nm: Vt = 0.415 V, exact/law = 0.9937
Exact, d = 2.0 nm, phi = 4 eV: Vt = 0.746 V
Exact, d = 2.0 nm, phi = 6 eV: Vt = 0.902 V
Exact exponent of d (1 to 4 nm) = -0.999
Exact exponent of phi (4 to 6 eV) = 0.469
FN slope, WKB current, 7 to 9 V = -75.70 V
FN slope, formula = -76.37 V
Barrier recovered from WKB FN slope = 4.97 eV
Image energy at mid-gap = -0.998 eV
Vt, exact with image force cut off at band bottom = 1.632 V
Thermal energy at 300 K = 0.0259 eV
Vt, exact at 300 K = 1.6592 V (0 K: 1.6599 V)
Vt, source 5.0 eV, drain 4.5 eV = 1.613 V
Vt, source 4.5 eV, drain 5.0 eV = 1.632 V
Vt, rounded tip, Simmons = 1.594 V
Current density at Simmons Vt, Simmons = 2.052e-02 pA/nm^2
Current density there, exact = 9.328e-02 pA/nm^2
Current density there, same image cutoff = 5.926e+01 pA/nm^2
ALL CHECKS PASSED
```
